# Where in a Rectangular Barrier Does a Trap Carry Most Current?: a program that tests the result

```python
# RESULT UNDER TEST
# One trap at distance x from the left electrode, in a barrier of thickness d:
#   rate_L = nu exp(-2 kappa x),  rate_R = nu exp(-2 kappa (d-x)),
#   I = e rate_L rate_R/(rate_L+rate_R)
#     = e nu exp(-kappa d) / (2 cosh(2 kappa (x-d/2))),  largest at x = d/2.
# kappa = sqrt(2 m phi)/hbar, phi = depth of the trap level below the barrier
# top, nu = attempt rate, e = elementary charge (positive).
# The first part uses hbar = m = 1; the example uses nm, eV, V, s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, expit


def attempt_rate(phi, kinetic, hbar=1.0):
    """Attempt rate of a short-range 1D trap; kinetic = energy in electrode."""
    return 8 * phi * np.sqrt(phi * kinetic) / (hbar * (phi + kinetic))


# ---------- Schroedinger equation: delta well inside a barrier ----------
TOP, LEVEL, THICK = 1.0, 0.4, 14.0
PHI = TOP - LEVEL
KAPPA = np.sqrt(2 * PHI)


def incident_amplitude(energy, x, left_drop):
    """Incoming amplitude on the left for unit outgoing wave on the right."""
    energy = np.asarray(energy, dtype=complex)
    k_right = np.sqrt(2 * energy)
    k_left = np.sqrt(2 * (energy + left_drop))
    q = np.sqrt(2 * (TOP - energy))

    def step_back(psi, slope, length):
        c, s = np.cosh(q * length), np.sinh(q * length)
        return c * psi - s / q * slope, -q * s * psi + c * slope

    psi, slope = step_back(1.0, 1j * k_right, THICK - x)
    slope = slope + 2 * KAPPA * psi          # slope jump at the delta well
    psi, slope = step_back(psi, slope, x)
    return (psi + slope / (1j * k_left)) / 2


def resonance(x, left_drop=0.0):
    """Width from the complex pole, and particle rate from transmission."""
    pole, h = complex(LEVEL), 1e-7
    for _ in range(10):
        value = incident_amplitude(pole, x, left_drop)
        deriv = (incident_amplitude(pole + h, x, left_drop)
                 - incident_amplitude(pole - h, x, left_drop)) / (2 * h)
        pole = complex(pole - value / deriv)
    width = -2 * pole.imag
    limit = np.arctan(300.0)                 # omitted tails: about 0.2 percent
    angle = np.linspace(-limit, limit, 2001)
    energy = pole.real + width / 2 * np.tan(angle)
    amp = incident_amplitude(energy, x, left_drop)
    trans = np.sqrt(energy / (energy + left_drop)) / np.abs(amp) ** 2
    integral = trapezoid(trans * width / 2 / np.cos(angle) ** 2, angle)
    return width, integral / (2 * np.pi)


nu_model = attempt_rate(PHI, LEVEL)
width_errors, rate_errors, wave_rates = [], [], []
for x in (5.0, 6.0, 7.0, 8.0, 9.0):
    width, rate = resonance(x)
    rate_sum = nu_model * (np.exp(-2 * KAPPA * x)
                           + np.exp(-2 * KAPPA * (THICK - x)))
    law = (nu_model * np.exp(-KAPPA * THICK)
           / (2 * np.cosh(2 * KAPPA * (x - THICK / 2))))
    width_errors.append(abs(width / rate_sum - 1))
    rate_errors.append(abs(rate / law - 1))
    wave_rates.append(rate)
assert max(width_errors) < 0.01
assert max(rate_errors) < 0.01
assert int(np.argmax(wave_rates)) == 2

DROP = 5.0                                   # deeper left electrode
best = minimize_scalar(lambda x: -np.log(resonance(x, DROP)[1]),
                       bounds=(6.0, 8.0), method="bounded",
                       options={"xatol": 1e-6})
wave_shift = best.x - THICK / 2
law_shift = np.log(attempt_rate(PHI, LEVEL + DROP) / nu_model) / (4 * KAPPA)
assert abs(wave_shift - law_shift) < 3e-3

# ---------- worked example: rough values, thin HfO2 film ----------
d, phi, mass_ratio = 4.0, 2.0, 0.2           # nm, eV, electron masses
bias, temperature, nu = 0.2, 300.0, 1e15     # V, K, 1/s
electrode_kinetic = 5.0                      # eV, rough metal value
reorganization = 1.0                         # eV, rough oxide-trap value
breakdown = 4.0                              # MV/cm, rough
e, hbar = const.e, const.hbar
kT = const.k * temperature / e               # eV


def decay(barrier):
    """Decay constant in 1/nm for a barrier in eV."""
    return np.sqrt(2 * mass_ratio * const.m_e * barrier * e) / hbar * 1e-9


kappa = decay(phi)
nodes, weights = np.polynomial.legendre.leggauss(20)
nodes, weights = (nodes + 1) / 2, weights / 2


def steady_rate(cap_l, emi_l, cap_r, emi_r, spins=1):
    """Left-to-trap particle rate from the steady state of the rate matrix."""
    size = spins + 1
    matrix = np.zeros((size, size))
    matrix[1:, 0] = cap_l + cap_r
    matrix[0, 1:] = emi_l + emi_r
    matrix -= np.diag(matrix.sum(axis=0))
    matrix /= np.abs(matrix).max()
    matrix[0, :] = 1.0                       # probabilities add to one
    prob = np.linalg.solve(matrix, np.eye(size)[0])
    return spins * cap_l * prob[0] - emi_l * prob[1:].sum()


def lead_factors(mu, thermal, reorg):
    """Filling and emptying factors; mu = Fermi level minus trap level."""
    if not thermal:
        return float(mu > 0), float(mu <= 0)
    if reorg == 0:
        return expit(mu / kT), expit(-mu / kT)
    grid = np.linspace(-4, 4, 4001)
    spread = 4 * reorg * kT
    norm = (grid[1] - grid[0]) / np.sqrt(np.pi * spread)
    fill = expit((mu - grid) / kT) * np.exp(-(grid - reorg) ** 2 / spread)
    empty = expit((grid - mu) / kT) * np.exp(-(grid + reorg) ** 2 / spread)
    return norm * fill.sum(), norm * empty.sum()


def current(x, spins=1, tilt=False, thermal=False, reorg=0.0):
    """Sequential current in ampere with chosen corrections switched on.

    nu stays fixed and the decay exponents are taken at the trap level, also
    with relaxation. At the midpoint the level lies midway between the Fermi
    levels; another alignment can move the relaxed maximum much further.
    """
    drop = bias if tilt else 0.0
    action_l = x * np.dot(weights, decay(phi + drop * x / d * nodes))
    action_r = (d - x) * np.dot(weights,
                                decay(phi - drop * (d - x) / d * nodes))
    below_left = bias * x / d if tilt else bias / 2
    fill_l, empty_l = lead_factors(below_left, thermal, reorg)
    fill_r, empty_r = lead_factors(below_left - bias, thermal, reorg)
    g_l, g_r = nu * np.exp(-2 * action_l), nu * np.exp(-2 * action_r)
    return e * steady_rate(g_l * fill_l, g_l * empty_l,
                           g_r * fill_r, g_r * empty_r, spins)


def find_maximum(func):
    """Global search on a grid over 0.5 to 3.5 nm, then refinement."""
    grid = np.linspace(0.5, d - 0.5, 61)
    top = grid[int(np.argmax([func(x) for x in grid]))]
    found = minimize_scalar(lambda x: -np.log(func(x)),
                            bounds=(top - 0.06, top + 0.06),
                            method="bounded", options={"xatol": 1e-8})
    return found.x, func(found.x)


def full_width(func):
    place, height = find_maximum(func)
    left = brentq(lambda x: func(x) / height - 0.5, 0.5, place)
    right = brentq(lambda x: func(x) / height - 0.5, place, d - 0.5)
    return right - left


peak = e * nu / 2 * np.exp(-kappa * d)
for x in (0.8, 1.5, 2.0, 2.7, 3.2):
    assert abs(current(x) * np.cosh(2 * kappa * (x - d / 2)) / peak - 1) < 1e-8
x_ideal, i_ideal = find_maximum(current)
assert abs(x_ideal - d / 2) < 1e-5 and abs(i_ideal / peak - 1) < 1e-8
fwhm = full_width(current)
assert abs(fwhm - np.arccosh(2) / kappa) < 1e-5

x_spin, i_spin = find_maximum(lambda x: current(x, spins=2))
spin_law = np.log(2) / (4 * kappa)
assert abs(x_spin - d / 2 - spin_law) < 1e-5

x_tilt, i_tilt = find_maximum(lambda x: current(x, tilt=True))
tilt_law = -bias / phi * (d / 16 + 1 / (8 * kappa))
assert abs((x_tilt - d / 2) / tilt_law - 1) < 0.03   # first order, fixed nu

thermal_factor = current(d / 2, thermal=True) / peak
assert abs(thermal_factor - np.tanh(bias / (4 * kT))) < 1e-8

x_all, i_all = find_maximum(
    lambda x: current(x, spins=2, tilt=True, thermal=True))
fill, empty = lead_factors(0.1, True, reorganization)
assert abs(fill / empty / np.exp(0.1 / kT) - 1) < 1e-6   # detailed balance
x_relax, i_relax = find_maximum(
    lambda x: current(x, 2, True, True, reorganization))
assert abs(x_all - d / 2) < 0.15 and abs(x_relax - d / 2) < 0.15


def spread_current(x):
    """3D trap wave: flux through the electrode plane scales as E1(2 kappa x)."""
    g_l, g_r = exp1(2 * kappa * x), exp1(2 * kappa * (d - x))
    return steady_rate(g_l, 0.0, 0.0, g_r)


x_spread, _ = find_maximum(spread_current)
assert abs(x_spread - d / 2) < 1e-5
fwhm_spread = full_width(spread_current)

# direct tunnelling per area, transmission exp(-2 d sqrt(kappa^2+k^2))
modes = quad(lambda k: k / (2 * np.pi)
             * np.exp(-2 * d * (np.hypot(kappa, k) - kappa)), 0, 20)[0]
modes *= np.exp(-2 * kappa * d)              # 1/nm^2
modes_law = (np.exp(-2 * kappa * d) / (2 * np.pi)
             * (kappa / (2 * d) + 1 / (4 * d * d)))
assert abs(modes / modes_law - 1) < 1e-6
direct = 2 * e * e / const.h * bias * modes  # A/nm^2
field = bias / d * 10                        # V/nm to MV/cm
assert field < breakdown
nu_1d = attempt_rate(phi, electrode_kinetic, hbar / e)
nu_3d = nu_1d * exp1(2 * kappa * d / 2) * np.exp(kappa * d)

print("WAVE-EQUATION TEST (hbar = m = 1)")
print(f"barrier top, level, thickness: {TOP}, {LEVEL}, {THICK}")
print(f"largest relative error, resonance width: {max(width_errors):.1e}")
print(f"largest relative error, current law: {max(rate_errors):.1e}")
print(f"unequal electrodes, shift from waves: {wave_shift:.4f}")
print(f"unequal electrodes, shift from formula: {law_shift:.4f}")
print("EXAMPLE INPUTS (rough values)")
print(f"thickness: {d} nm; trap depth: {phi} eV; mass: {mass_ratio} m_e")
print(f"bias: {bias} V; temperature: {temperature} K; nu: {nu:.1e} 1/s")
print(f"electrode kinetic energy: {electrode_kinetic} eV")
print(f"attempt rate, 1D trap model: {nu_1d:.1e} 1/s")
print(f"attempt rate with 3D spreading, midpoint: {nu_3d:.1e} 1/s")
print("IDEAL MODEL")
print(f"kappa: {kappa:.3f} 1/nm; kappa d: {kappa * d:.2f}")
print(f"exp(-kappa d): {np.exp(-kappa * d):.3e}")
for x in (1.0, 2.0, 3.0):
    g_l, g_r = nu * np.exp(-2 * kappa * x), nu * np.exp(-2 * kappa * (d - x))
    print(f"x = {x} nm: rate_L {g_l:.3e} 1/s, rate_R {g_r:.3e} 1/s, "
          f"occupation {g_l / (g_l + g_r):.6f}, I {current(x) * 1e12:.4g} pA")
print(f"position of maximum: {x_ideal:.4f} nm")
print(f"maximum current: {i_ideal * 1e12:.1f} pA")
print(f"maximum current, Gaussian: {i_ideal * const.c * 10:.3f} esu/s")
print(f"full width at half maximum: {fwhm:.3f} nm")
print(f"I(1 nm off centre)/I_max: {current(d / 2 + 1) / i_ideal:.2e}")
level_width = 2 * hbar * nu * np.exp(-kappa * d) / e
print(f"total level width at midpoint: {level_width * 1e6:.2f} micro-eV")
print("NEGLECTED EFFECTS")
print(f"kT: {kT * 1000:.2f} meV; thermal factor: {thermal_factor:.3f}")
print(f"spin shift, computed: {x_spin - d / 2:+.4f} nm")
print(f"spin shift, formula: {spin_law:+.4f} nm")
print(f"spin: maximum current / ideal: {i_spin / i_ideal:.3f}")
print(f"tilt shift at fixed nu, computed: {x_tilt - d / 2:+.4f} nm")
print(f"tilt shift at fixed nu, formula: {tilt_law:+.4f} nm")
print(f"tilt: maximum current / ideal: {i_tilt / i_ideal:.3f}")
print(f"spin+tilt+temperature: shift {x_all - d / 2:+.4f} nm")
print(f"spin+tilt+temperature: current {i_all * 1e12:.1f} pA")
print(f"reorganization energy (rough): {reorganization} eV")
print(f"with lattice relaxation too, exponents at trap level: shift {x_relax - d / 2:+.4f} nm")
print(f"with lattice relaxation too: current {i_relax * 1e12:.2e} pA")
print(f"current reduction by relaxation: {i_relax / i_all:.1e}")
print(f"3D spreading: maximum at {x_spread:.4f} nm, "
      f"full width {fwhm_spread:.3f} nm")
print(f"direct tunnelling density, prefactor set to one: {direct * 1e12:.2e} pA/nm^2")
print(f"rough side where direct = ideal trap current: "
      f"{np.sqrt(i_ideal / direct):.0f} nm")
print(f"rough side where direct = relaxed trap current: "
      f"{np.sqrt(i_relax / direct):.0f} nm")
print(f"field: {field:.2f} MV/cm; rough breakdown: {breakdown} MV/cm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
WAVE-EQUATION TEST (hbar = m = 1)
barrier top, level, thickness: 1.0, 0.4, 14.0
largest relative error, resonance width: 3.3e-05
largest relative error, current law: 2.2e-03
unequal electrodes, shift from waves: -0.1119
unequal electrodes, shift from formula: -0.1119
EXAMPLE INPUTS (rough values)
thickness: 4.0 nm; trap depth: 2.0 eV; mass: 0.2 m_e
bias: 0.2 V; temperature: 300.0 K; nu: 1.0e+15 1/s
electrode kinetic energy: 5.0 eV
attempt rate, 1D trap model: 1.1e+16 1/s
attempt rate with 3D spreading, midpoint: 7.9e+14 1/s
IDEAL MODEL
kappa: 3.240 1/nm; kappa d: 12.96
exp(-kappa d): 2.351e-06
x = 1.0 nm: rate_L 1.533e+12 1/s, rate_R 3.605e+06 1/s, occupation 0.999998, I 0.5775 pA
x = 2.0 nm: rate_L 2.351e+09 1/s, rate_R 2.351e+09 1/s, occupation 0.500000, I 188.3 pA
x = 3.0 nm: rate_L 3.605e+06 1/s, rate_R 1.533e+12 1/s, occupation 0.000002, I 0.5775 pA
position of maximum: 2.0000 nm
maximum current: 188.3 pA
maximum current, Gaussian: 0.565 esu/s
full width at half maximum: 0.406 nm
I(1 nm off centre)/I_max: 3.07e-03
total level width at midpoint: 3.09 micro-eV
NEGLECTED EFFECTS
kT: 25.85 meV; thermal factor: 0.959
spin shift, computed: +0.0535 nm
spin shift, formula: +0.0535 nm
spin: maximum current / ideal: 1.414
tilt shift at fixed nu, computed: -0.0289 nm
tilt shift at fixed nu, formula: -0.0289 nm
tilt: maximum current / ideal: 1.006
spin+tilt+temperature: shift +0.0215 nm
spin+tilt+temperature: current 253.3 pA
reorganization energy (rough): 1.0 eV
with lattice relaxation too, exponents at trap level: shift +0.0239 nm
with lattice relaxation too: current 1.39e-02 pA
current reduction by relaxation: 5.5e-05
3D spreading: maximum at 2.0000 nm, full width 0.380 nm
direct tunnelling density, prefactor set to one: 5.73e-06 pA/nm^2
rough side where direct = ideal trap current: 5731 nm
rough side where direct = relaxed trap current: 49 nm
field: 0.50 MV/cm; rough breakdown: 4.0 MV/cm
ALL CHECKS PASSED
```
